\section*{On-shell, linearised or Dyson energy at a Fr\"ohlich band edge?}

I am computing the zero-temperature phonon renormalisation of a conduction-band edge. The model is one electron coupled to longitudinal-optical (LO) phonons by the Fr\"ohlich interaction. With the bare edge at zero energy, the one-phonon self-energy at the edge is
\begin{equation}
\Sigma(0,E)=-\frac{\alpha(\hbar\omega)^{3/2}}{\sqrt{\hbar\omega-E}} ,\qquad E<\hbar\omega .
\label{eq:sigma}
\end{equation}
I can evaluate it at the bare energy (on shell), linearise it around the bare energy, or solve $E=\Sigma(0,E)$ self-consistently. The three answers differ. Which one lies closest to the true ground-state energy of the model, and can this be proved at a coupling that is not small? My case is a model with the LO frequency of AgBr and an assumed coupling $\alpha=1.6$.

\section*{Answer}

The on-shell energy is the closest of the three for every $\alpha>0$. The proof orders the three energies and then shows that the true energy lies at or below the lowest of them. A fourth-order calculation then shows which processes the self-consistent solution leaves out.

\subsection*{1. Premises and units}

Take a single electron in an isotropic parabolic band of mass $m$, dispersionless LO phonons of frequency $\omega$, zero temperature, and a coupling linear in the phonon displacement. There is no coupling quadratic in the displacement, so the Debye--Waller term of Allen--Heine--Cardona theory is zero here. The phonon zero-point energy is dropped.

Measure energy in $\hbar\omega$, length in $\sqrt{\hbar/(2m\omega)}$ and momentum in $\hbar$ divided by that length. The kinetic energy is then $p^2$, and
\begin{equation}
H=p^2+\sum_{\mathbf q}a^\dagger_{\mathbf q}a_{\mathbf q}
+\sum_{\mathbf q}\left(V_{\mathbf q}a_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}+\text{h.c.}\right),
\qquad |V_{\mathbf q}|^2=\frac{4\pi\alpha}{\Omega q^2},
\label{eq:H}
\end{equation}
where $\Omega$ is the crystal volume. This defines $\alpha$. For large $\Omega$ the sum over $\mathbf q$ becomes $\Omega/(2\pi)^3$ times an integral, so that
\begin{equation}
\sum_{\mathbf q}|V_{\mathbf q}|^2F(\mathbf q)=\frac{\alpha}{2\pi^2}\int\frac{d^3q}{q^2}\,F(\mathbf q)
=\frac{2\alpha}{\pi}\int_0^\infty dq\,F(q),
\label{eq:sum}
\end{equation}
the last form holding when $F$ depends on $q=|\mathbf q|$ alone.

The total momentum $\mathbf p+\mathbf Q$, with $\mathbf Q=\sum_{\mathbf q}\mathbf q\,a^\dagger_{\mathbf q}a_{\mathbf q}$, is conserved. Apply the unitary operator $U=e^{-i\mathbf r\cdot\mathbf Q}$. It gives
\begin{equation}
U^\dagger\mathbf pU=\mathbf p-\mathbf Q,\qquad
U^\dagger a_{\mathbf q}U=a_{\mathbf q}e^{-i\mathbf q\cdot\mathbf r}.
\end{equation}
The total momentum becomes $\mathbf p$, and the electron coordinate disappears from the interaction. At the band edge the total momentum is zero, which leaves a pure phonon problem:
\begin{equation}
H_0=Q^2+\sum_{\mathbf q}a^\dagger_{\mathbf q}a_{\mathbf q}
+\sum_{\mathbf q}\left(V_{\mathbf q}a_{\mathbf q}+V^*_{\mathbf q}a^\dagger_{\mathbf q}\right).
\label{eq:H0}
\end{equation}
Let $E_0$ denote the lowest energy of $H_0$. It is the energy that the three recipes try to approximate.

\subsection*{2. The self-energy}

Keep the phonon vacuum, with amplitude $c_0$, and the one-phonon states, with amplitudes $c_{\mathbf q}$. A one-phonon state has unperturbed energy $1+q^2$, so the Schr\"odinger equation in this space reads
\begin{equation}
Ec_0=\sum_{\mathbf q}V_{\mathbf q}c_{\mathbf q},\qquad
(E-1-q^2)\,c_{\mathbf q}=V^*_{\mathbf q}c_0 .
\end{equation}
Eliminating $c_{\mathbf q}$ gives $E=\Sigma(E)$ with
\begin{equation}
\Sigma(E)=\sum_{\mathbf q}\frac{|V_{\mathbf q}|^2}{E-1-q^2}
=-\frac{2\alpha}{\pi}\int_0^\infty\frac{dq}{1-E+q^2}
=-\frac{\alpha}{\sqrt{1-E}},\qquad E<1 .
\label{eq:red}
\end{equation}
This is the Fan--Migdal self-energy for an empty band with no thermal phonons and bare intermediate states. Restoring the energy unit turns it into Eq.~\eqref{eq:sigma}.

\subsection*{3. The three energies}

\textbf{On shell.} The self-energy is evaluated at the bare energy, which is zero:
\begin{equation}
E_{\rm on}=\Sigma(0)=-\alpha .
\end{equation}

\textbf{Linearised.} Replace $\Sigma(E)$ by $\Sigma(0)+E\,\Sigma'(0)$. Differentiating Eq.~\eqref{eq:red} gives
\begin{equation}
\Sigma'(E)=-\frac{\alpha}{2(1-E)^{3/2}},\qquad \Sigma'(0)=-\frac{\alpha}{2},
\end{equation}
and solving the linear equation gives
\begin{equation}
E_{\rm lin}=\frac{\Sigma(0)}{1-\Sigma'(0)}=-\frac{\alpha}{1+\alpha/2}.
\end{equation}

\textbf{Dyson.} Put $E_{\rm D}=-x$ with $x>0$. The condition $E=\Sigma(E)$ becomes
\begin{equation}
x\sqrt{1+x}=\alpha .
\label{eq:dyson}
\end{equation}
The left side rises monotonically from zero without bound, so there is one positive solution. Inserting a power series in $\alpha$ and matching orders gives
\begin{equation}
E_{\rm D}=-\alpha+\frac{\alpha^2}{2}-\frac{5\alpha^3}{8}+\dots
\end{equation}

\textbf{Their order.} Since $\sqrt{1+x}>1$, Eq.~\eqref{eq:dyson} gives $x<\alpha$, hence $E_{\rm on}<E_{\rm D}$. To place the linearised energy, set $y=\alpha/(1+\alpha/2)$. Then
\begin{equation}
1+y=\frac{1+3\alpha/2}{1+\alpha/2}<\left(1+\frac{\alpha}{2}\right)^2,
\end{equation}
because
\begin{equation}
\left(1+\frac{\alpha}{2}\right)^3-\left(1+\frac{3\alpha}{2}\right)
=\frac{3\alpha^2}{4}+\frac{\alpha^3}{8}>0 .
\end{equation}
Therefore $y\sqrt{1+y}<\alpha$. By the monotonicity of the left side of Eq.~\eqref{eq:dyson}, $y<x$, hence $E_{\rm D}<E_{\rm lin}$.

\subsection*{4. The true energy lies at or below the on-shell value}

Use the variational theorem with a coherent trial state, defined by $a_{\mathbf q}|f\rangle=f_{\mathbf q}|f\rangle$ for all $\mathbf q$. Normal ordering of $Q^2$ gives
\begin{equation}
\langle f|Q^2|f\rangle=\sum_{\mathbf q}q^2|f_{\mathbf q}|^2
+\left|\sum_{\mathbf q}\mathbf q\,|f_{\mathbf q}|^2\right|^2 .
\end{equation}
Choose $f_{\mathbf q}=-V^*_{\mathbf q}/(1+q^2)$. Its modulus is the same for $\mathbf q$ and $-\mathbf q$, so the last term vanishes. What remains is
\begin{equation}
\langle f|H_0|f\rangle=\sum_{\mathbf q}(1+q^2)|f_{\mathbf q}|^2
+\sum_{\mathbf q}\left(V_{\mathbf q}f_{\mathbf q}+\text{c.c.}\right)
=(1-2)\sum_{\mathbf q}\frac{|V_{\mathbf q}|^2}{1+q^2}=-\alpha .
\end{equation}
The last step is Eq.~\eqref{eq:red} at $E=0$. The variational theorem then gives $E_0\le-\alpha$. Together with the ordering above,
\begin{equation}
\boxed{\,E_0\le E_{\rm on}<E_{\rm D}<E_{\rm lin}\qquad(\alpha>0)\,}
\label{eq:order}
\end{equation}
All three recipes lie at or above $E_0$, and the on-shell value is the lowest of them, so it has the smallest error. No expansion in $\alpha$ was used in this argument.

\subsection*{5. What the Dyson solution leaves out}

Now expand $E_0$ for small $\alpha$. The interaction in Eq.~\eqref{eq:H0} changes the phonon number by one, so odd orders of perturbation theory vanish. The second order is $-\alpha$. The intermediate states of fourth order have excitation energies
\begin{equation}
D_{\mathbf q}=1+q^2,\qquad D_{\mathbf q\mathbf k}=2+|\mathbf q+\mathbf k|^2 .
\end{equation}
After phonons $\mathbf q$ and $\mathbf k$ have been emitted in that order, either may be absorbed first. Rayleigh--Schr\"odinger theory therefore gives
\begin{equation}
E^{(4)}=-\sum_{\mathbf q\mathbf k}\frac{|V_{\mathbf q}|^2|V_{\mathbf k}|^2}{D_{\mathbf q}D_{\mathbf q\mathbf k}}
\left(\frac1{D_{\mathbf q}}+\frac1{D_{\mathbf k}}\right)
+\alpha\sum_{\mathbf q}\frac{|V_{\mathbf q}|^2}{D_{\mathbf q}^2}.
\label{eq:E4}
\end{equation}
The last sum equals $-\Sigma'(0)=\alpha/2$, so the last term is $+\alpha^2/2$. Call the two parts of the double sum $R\alpha^2$ (nested, from $1/D_{\mathbf q}$) and $C\alpha^2$ (crossed, from $1/D_{\mathbf k}$). Then
\begin{equation}
E^{(4)}=\left(\tfrac12-R-C\right)\alpha^2 .
\end{equation}

The integral over $\mathbf k$ follows from the Fourier representation of $1/(k^2+b^2)$ by $e^{-br}/(4\pi r)$. For $b\ge0$ and $d>0$ the convolution theorem gives
\begin{equation}
\int\frac{d^3k}{(k^2+b^2)(|\mathbf k+\mathbf q|^2+d^2)}
=2\pi^2\int_0^\infty dr\,e^{-(b+d)r}\,\frac{\sin qr}{qr}
=\frac{2\pi^2}{q}\arctan\frac{q}{b+d}.
\end{equation}
For $R$ set $b=0$ and $d=\sqrt2$. For $C$ first split $1/[k^2(1+k^2)]=1/k^2-1/(1+k^2)$. With Eq.~\eqref{eq:sum} for the remaining integral,
\begin{align}
R&=\frac2\pi\int_0^\infty\frac{dq}{q(1+q^2)^2}\arctan\frac q{\sqrt2},\\
C&=\frac2\pi\int_0^\infty\frac{dq}{q(1+q^2)}
\left[\arctan\frac q{\sqrt2}-\arctan\frac q{1+\sqrt2}\right].
\end{align}

Both follow from one integral, with $\gamma,s>0$:
\begin{equation}
J(\gamma,s)=\int_0^\infty\frac{\arctan(\gamma q)}{q(q^2+s)}\,dq=\frac{\pi}{2s}\ln(1+\gamma\sqrt s).
\end{equation}
To prove it, differentiate with respect to $\gamma$. Partial fractions give $\partial J/\partial\gamma=\pi/[2\sqrt s(1+\gamma\sqrt s)]$, and $J(0,s)=0$ fixes the constant. The denominator $(1+q^2)^2$ in $R$ comes from $-\partial J/\partial s$ at $s=1$, which equals $(\pi/2)\{\ln(1+\gamma)-\gamma/[2(1+\gamma)]\}$. Hence
\begin{align}
R&=\ln\left(1+\frac1{\sqrt2}\right)-\frac{\sqrt2-1}{2},\\
C&=\ln\left(1+\frac1{\sqrt2}\right)-\ln\sqrt2=\ln(1+\sqrt2)-\ln2 .
\end{align}
In $C$ the identity $1/(1+\sqrt2)=\sqrt2-1$ was used. Adding the pieces,
\begin{equation}
E_0=-\alpha-\kappa\alpha^2+O(\alpha^3),\qquad
\kappa=2\ln(1+\sqrt2)-\tfrac32\ln2-\tfrac{\sqrt2}{2}=0.0159.
\end{equation}

This locates the difference between the recipes. The Dyson and linearised energies both expand as $-\alpha+\alpha^2/2+O(\alpha^3)$. They contain the last term of Eq.~\eqref{eq:E4} but neither of the two-phonon terms, whose sum is $-(R+C)\alpha^2$ with $R+C=0.516$. The on-shell energy omits all three contributions, and these nearly cancel. At order $\alpha^2$ its error is $\kappa\alpha^2$, while that of either off-shell recipe is $(\tfrac12+\kappa)\alpha^2$, larger by a factor $32.4$.

\subsection*{6. Numbers for the AgBr model}

Take the LO wavenumber $129.9\ \mathrm{cm^{-1}}$ of AgBr at 300 K (compiled by Rakita, 2019) as the input frequency of the zero-temperature model. Multiplication by $hc$ gives $\hbar\omega=16.1$ meV. With the assumed $\alpha=1.6$, the positive solution of Eq.~\eqref{eq:dyson} is $x=1.10$. The edge energies are
\begin{align}
E_{\rm on}&=-\alpha\hbar\omega=-25.8\ \text{meV},\\
E_{\rm D}&=-x\hbar\omega=-17.8\ \text{meV},\\
E_{\rm lin}&=-\frac{\alpha\hbar\omega}{1+\alpha/2}=-14.3\ \text{meV}.
\end{align}
By Eq.~\eqref{eq:order} the true edge of this model lies at or below the first value. The Dyson energy is therefore too high by at least $8.00$ meV and the linearised energy by at least $11.5$ meV. These two amounts are also how much larger their errors are than the on-shell error, so for this model the on-shell energy is the one to use among the three.